INTERVALLEY SCATTERING: WHICH PHONON, HOW MANY VALLEYS

When an electron changes valley by absorbing or emitting one phonon, that phonon supplies the change of crystal momentum, up to a reciprocal lattice vector. This page derives the phonon wave vector, the number of final valleys and the branches permitted by symmetry. It treats Δ valleys (f and g processes) first and L valleys second, and ends with a number for the L valleys of Ge.

Results

Process | reduced wave vector, units of 2π/a | final valleys | allowed phonons
g (Δ to opposite Δ) | 2(1−k₀)(0,0,1) | 1 | LO
f (Δ to perpendicular Δ) | (1−k₀, 1−k₀, 1) | 4 | LA and TO
L to L | (0,0,1), the X point | 3 | longitudinal pair LA/LO

The vectors stand for one transition each. Other transitions of the same kind have permuted axes and changed signs. The g entry holds for 1/2 < k₀ < 1, the f entry for 3/4 < k₀ < 1.

1. Premises and conventions

(a) The crystal has the diamond structure with cubic lattice constant a. Atom A of the cell at lattice vector R sits at R, atom B at R + τ, with τ = (a/4)(1,1,1). Both atoms are of the same element.

(b) Wave vectors are written in units of 2π/a. Reciprocal lattice vectors G then have three even or three odd integer components. The first Brillouin zone is |x|, |y|, |z| ≤ 1 with |x| + |y| + |z| ≤ 3/2. In phases such as k·r the factor 2π/a is understood.

(c) Spin is left out. Electron states are nondegenerate Bloch states at the valley minima, and time reversal is complex conjugation.

(d) The change W of the crystal potential is linear in the atomic displacements. If a symmetry operation is applied to the displacements, W is transformed by the same operation.

(e) "Zero order" means that the matrix element is evaluated between the two valley minima, so it doesn't depend on the electron's position within either valley. "Allowed" means that the symmetry operations below leave a coefficient of this matrix element free. "Forbidden" means that they set it to zero.

A symmetry operation S = {O|t} takes r to Or + t, where O is a rotation or reflection. It acts on a function as Sψ(r) = ψ(O⁻¹(r − t)). In diamond, the operations O of the tetrahedral group have t = 0 and keep each atom on its own sublattice. These include the twofold rotations about the cube axes and the mirrors x↔y. The remaining ones, among them inversion, the fourfold rotations and the mirror z→−z, need t = τ and exchange A and B.

2. Geometry for Δ valleys

The six minima lie at (±k₀,0,0), (0,±k₀,0) and (0,0,±k₀). Write Q = k′ − k for the unreduced transfer and q = Q + G for its representative in the first zone.

g process. Take k = (0,0,k₀) and k′ = (0,0,−k₀). Then Q = (0,0,−2k₀). For k₀ > 1/2 this has a component larger than 1 in magnitude, so it lies outside the zone. Adding G = (0,0,2) gives

q_g = 2(1−k₀)(0,0,1).

Its length lies between 0 and 1, so it is inside the zone. There is one opposite valley, hence one final valley.

f process. Take k = (k₀,0,0) and k′ = (0,−k₀,0). Then Q = (−k₀,−k₀,0). Its components add up to 2k₀ in magnitude, which exceeds 3/2 for k₀ > 3/4, so Q lies outside the zone. Adding G = (1,1,1) gives

q_f = (1−k₀, 1−k₀, 1).

The third component equals 1, and the magnitudes add up to 1 + 2(1−k₀) < 3/2. The vector therefore ends on the square zone face z = 1. Using G = (1,1,−1) instead gives a point on the opposite face. The two points differ by (0,0,2), so they denote the same phonon.

Four valleys lie on the two axes perpendicular to that of the initial valley, hence four final valleys. The fourfold rotation about the initial axis, combined with τ, keeps the initial valley and permutes these four. Their squared matrix elements, summed over the allowed phonons, are therefore equal. Together, f and g account for all 1 + 4 = 5 other valleys.

3. The matrix element as a linear form

Describe the phonon by displacements

u(r) = e_A exp(iQ·r) on A atoms, u(r) = e_B exp(iQ·r) on B atoms.

By premise (d) the matrix element is linear in the two polarisation vectors:

M = ∫ψ_k′* W ψ_k d³r = m_A·e_A + m_B·e_B.

The task is to find which m_A and m_B symmetry permits.

The valley states are taken to have Δ₁ symmetry. This means ψ_k = exp(ik·r) p(r), where the periodic factor p is unchanged by every S whose O keeps k. Then

Sψ_k = exp(−ik·t) ψ_k.

Suppose O keeps both k and k′. The transformed displacement at r is O u(O⁻¹(r − t)). Since O also keeps Q, this is exp(−iQ·t) exp(iQ·r) times the rotated polarisation vectors, with A and B exchanged if t = τ.

An integral over the crystal doesn't change when all its factors are transformed by S. The electron states contribute the phase exp(i(k′ − k)·t) = exp(iQ·t), and the displacements contribute exp(−iQ·t). The product is 1. This leaves a simple rule:

M has the same value for (e_A, e_B) and for the rotated vectors, which are (Oe_A, Oe_B) if t = 0 and (Oe_B, Oe_A) if t = τ.

The rule is stated for the unreduced Q. Replacing Q by q = Q + G leaves the actual displacements unchanged but moves a phase into the polarisation vectors. On A atoms exp(−iG·R) = 1. On B atoms the polarisation vector acquires the factor exp(−iG·τ).

Absorption and emission obey the same rule. The displacement component exp(iQ·r) contains the annihilation of a phonon with wave vector Q and the creation of one with −Q. Time reversal gives the second phonon the same frequency and the complex conjugate polarisation, so the same pattern (e_A, e_B) enters M.

4. The g process allows LO

All operations that keep the z axis and its direction keep both valleys.

Step 1. The twofold rotation about z has t = 0 and reverses x and y displacements. Invariance of M removes the x and y components of m_A and m_B.

Step 2. The fourfold rotation about z has t = τ. It keeps z displacements and exchanges A and B. Invariance requires m_A = m_B.

Hence M = α (e_A + e_B)_z, with α left free.

For the unreduced Q the active pattern is longitudinal with e_A = e_B. Now reduce it. With G = (0,0,2) one has G·τ = (2π/a)(a/2) = π, so the B vector changes sign. In terms of q_g the active pattern is longitudinal with e_A = −e_B.

Step 3. Identify the branch. On the Δ line the fourfold operation exchanges A and B, so the longitudinal modes are the even pattern e_A = e_B and the odd pattern e_A = −e_B. As q tends to 0, the even pattern becomes a uniform translation with zero frequency. It is LA, and the odd pattern is LO. The g process therefore allows LO and forbids LA, TA and TO. The reciprocal lattice vector of the umklapp step turns the in-phase pattern into the optical one.

5. The f process allows LA and TO

Here k = (k₀,0,0), k′ = (0,−k₀,0) and Q = (−k₀,−k₀,0). The unreduced Q lies on the extended Σ line, which runs from Γ along [110] directions.

Step 1. The mirror z→−z has t = τ and keeps both k and k′. The rule of section 3 applies. In-plane displacements must enter as e_A + e_B, and z displacements must enter as e_A − e_B.

Step 2. The mirror x↔y has t = 0 and keeps Q, but it takes k to −k′ and k′ to −k. Time reversal supplies the missing link, because ψ₋ₖ may be replaced by ψ_k* up to a phase. Write

Sψ_k = η ψ_k′*, Sψ_k′ = η′ ψ_k*, with |η| = |η′| = 1.

Applying the mirror twice gives the identity:

ψ_k = S(Sψ_k) = η (Sψ_k′)* = η η′* ψ_k, so η η′* = 1.

Transforming the integral for M gives

M[W] = ∫(Sψ_k′)* (SW) (Sψ_k) d³r = η η′* ∫ψ_k (SW) ψ_k′* d³r = M[SW].

So M is also unchanged by the mirror x↔y. This removes displacements along [1,−1,0], which the mirror reverses.

With n = (1,1,0)/√2, the direction of Q up to sign, the result is

M = α (e_A + e_B)·n + β (e_A − e_B)_z.

Two coefficients remain free. The first belongs to an in-phase longitudinal pattern, the second to an antiphase transverse pattern polarised along z.

Step 3. Identify the branches. The lattice vibrations at Q share the two mirror symmetries. The two active patterns span one symmetry class, so two of the six phonon modes are combinations of them. The other four modes have no component in this class and are forbidden. Follow the class along Σ to Γ. There the in-phase longitudinal pattern has zero frequency and the antiphase z pattern has the optical frequency. The lower branch of the class is thus labelled LA and the upper one TO. At finite Q each can contain both patterns, and the labels refer to this continuation from Γ.

The f process therefore allows LA and the z-polarised TO.

6. L valleys: wave vector and multiplicity

The L points are (±1/2, ±1/2, ±1/2). Each differs from its negative by a vector (±1, ±1, ±1), which is a reciprocal lattice vector. The eight points thus form four distinct valleys.

Start in valley a = (1/2, 1/2, 1/2). The other three are represented by reversing one component. For b = (1/2, 1/2, −1/2),

Q = b − a = (0,0,−1),

which is equivalent to (0,0,1), the X point at the centre of a square face. Reversing the x or y component instead gives the X point on the x or y axis. There are three final valleys, each reached through its own X point. The threefold rotation about [111] keeps a and permutes the three, so all three transitions have the same strength. No division into f and g arises.

Four valleys form six pairs, while there are three X points. Each X point thus serves two pairs.

7. L valleys: allowed phonons

At X, q and −q are equivalent and exp(iq·R) = ±1 for every lattice vector R. It is convenient to write the displacements in the cell at R as

c_A exp(iq·R) and c_B exp(iq·R).

The phase is taken at R for both atoms. The matrix element is again linear: M = m_A·c_A + m_B·c_B.

The valley states are taken to have L₁ symmetry. They are unchanged by the mirrors that contain the valley axis. Each has parity p = ±1 under inversion about the midpoint of a bond parallel to its axis, and p is the same for all four valleys because tetrahedral operations connect them. Since k and −k are equivalent at L, the states can be chosen real.

Step 1: inversion. The operation {−1|τ} takes r to τ − r. It is inversion about the midpoint of the bond from 0 to τ, which is parallel to the axis of valley a. State ψ_a has eigenvalue p.

For valley b the parallel bond runs from 0 to t_b = (a/4)(−1,−1,1). Inversion about its midpoint takes r to t_b − r. The two inversions differ by the lattice translation

τ − t_b = (a/2)(1,1,0).

This translation multiplies ψ_b by exp(−i2π(1/4 + 1/4)) = −1. State ψ_b therefore has eigenvalue −p under {−1|τ}.

The product of the eigenvalues is −p² = −1, whichever sign p has. The inversion also turns (c_A, c_B) into (−c_B, −c_A). The two minus signs cancel, so M is unchanged when c_A and c_B are exchanged. Hence m_A = m_B.

Step 2: the mirror x↔y. It has t = 0 and keeps a and b. Both states are unchanged by it, so m_A has equal x and y components.

Step 3: the mirror (x,y,z) → (−y,−x,z). It has t = 0 and takes a to a vector equivalent to b, and b to one equivalent to a. Write Sψ_a = sψ_b and Sψ_b = s′ψ_a with signs s and s′. Applying S twice gives ss′ = 1. The states are real, so exchanging them in the integral leaves M unchanged, and M is invariant under this mirror too. Hence the x component of m_A is minus its y component.

Steps 2 and 3 together make both components zero. The result is

M = μ (c_A + c_B)_z, with μ left free.

Displacements perpendicular to q drop out. The TA and TO phonons at X are forbidden in zero order, and a longitudinal phonon is allowed.

Step 4: LA and LO are degenerate at X. The twofold rotation about z separates z displacements from x and y displacements. What remains for the z displacements is a real symmetric 2×2 matrix D acting on (c_A, c_B)_z. The fourfold rotation {C₄|τ} takes

(c_A, c_B)_z to (−c_B, c_A)_z.

The minus sign arises because B atoms are carried to A atoms displaced by (a/2)(0,1,1), where exp(iq·R) = −1. D must commute with this operation. Let D have diagonal elements d₁ and d₃ and off-diagonal element d₂. Commutation requires d₂ = 0 and d₁ = d₃, so D is a multiple of the unit matrix. Both longitudinal modes have the same frequency. This is the point where the LA and LO branches of the Δ line meet.

The pair a, b couples to the combination c_A = c_B. The same fourfold operation carries this pair of valleys to the other pair served by the same X point, and carries the pattern to c_A = −c_B. Each valley pair thus uses one member of the degenerate doublet.

8. Illustration: L valleys of Ge

The derivation fixes the phonon but not its energy. A simple model connects that energy to the zone-centre optical frequency.

For longitudinal motion along z, all atoms of one (001) plane move together. The planes are spaced by a/4 and are alternately of type A and B. The operation {C₄|τ} shifts each plane onto the next, so all springs between neighbouring planes are equal. The model assumes forces between adjacent planes and none beyond. With spring constant κ per atom and atomic mass m, plane j obeys

m d²u_j/dt² = κ(u_{j+1} + u_{j−1} − 2u_j).

Insert u_j = u₀ exp(i(Qja/4 − ωt)), with Q here an ordinary wave number:

mω² = 2κ(1 − cos(Qa/4)), so ω² = (4κ/m) sin²(Qa/8).

At Q = 4π/a neighbouring planes move in antiphase. This is the longitudinal optical mode at Γ, with ω_Γ² = 4κ/m. At X, Q = 2π/a and sin²(π/4) = 1/2. Therefore

ω_X = ω_Γ/√2.

The Γ frequency can be taken from a TO value. Inversion exchanges the two equal atoms and leaves the relative displacement e_A − e_B unchanged, while an electric dipole would change sign. The optical mode thus carries no dipole in linear order and produces no macroscopic field that could separate LO from TO. The tetrahedral operations then make its three polarisations degenerate.

The compiled TO value for Ge is 300.9 cm⁻¹ at 300 K (Ioffe Institute). The model gives

wavenumber at X: 213 cm⁻¹
phonon energy: ħω_X = 26.4 meV.

At a lattice temperature of 300 K, the Bose–Einstein occupation is

n = 1/(exp(ħω_X/k_BT) − 1) = 0.564.

Absorption into one final valley carries the factor n, and emission carries n + 1. Summed over the three final valleys, these factors are

absorption: 3n = 1.69
emission: 3(n + 1) = 4.69.

An electron at the bottom of its L valley has no kinetic energy to give to a phonon. It can leave by absorption, with the factor 3n. Emission opens when its kinetic energy exceeds ħω_X. The energy and the factors are results of the adjacent-plane model with the compiled Γ frequency. The three final valleys and the longitudinal X phonon follow from symmetry under the premises of sections 1 and 7.